# Transmission of ten quarter-wave acoustic bilayers at mid-gap

**Question**

I am stuck on an exercise about phonon mirrors. Ten bilayers, each made of two quarter-wave layers with acoustic impedance ratio 1.2, sit between identical media. I have to show that about 10 percent of the energy of a normally incident phonon gets through at the centre of the first gap.

A single interface reflects the amplitude \((1.2-1)/(1.2+1)=0.0909\), so it reflects 0.83 percent of the energy. With twenty interfaces I get \((1-0.00826)^{20}\approx 0.85\), which is 85 percent transmitted. Where does the factor of eight or nine come from? The exercise also doesn't give the impedance of the surrounding medium. Don't I need it? And if the answer really is 10 percent, does such a stack cut the heat flow through a chip layer by ten?

**Answer**

Your estimate multiplies energies, which discards the phases of the echoes. In a quarter-wave stack the phases are what matters, so the wave has to be carried through the layers with its amplitude and phase.

**Setting up one layer**

I assume a linear elastic continuum, flat bonded interfaces, no absorption, and one polarization at normal incidence. Let \(w\) be the particle velocity and \(p\) minus the normal stress. Both are continuous at a bonded interface. With time factor \(e^{-i\omega t}\), a wave travelling to the right has \(p=Zw\) and one travelling to the left has \(p=-Zw\), where \(Z=\rho v\) is density times sound speed.

Inside a layer of thickness \(d\) and wavenumber \(k=\omega/v\),

\[
p(x)=Ae^{ikx}+Be^{-ikx},\qquad Zw(x)=Ae^{ikx}-Be^{-ikx}.
\]

At the left face \(p_L=A+B\) and \(Zw_L=A-B\). At the right face, with \(\varphi=kd\),

\[
p_R=\cos\varphi\,p_L+i\sin\varphi\,Zw_L,\qquad
Zw_R=i\sin\varphi\,p_L+\cos\varphi\,Zw_L .
\]

Going back from right to left replaces \(\varphi\) by \(-\varphi\):

\[
\begin{pmatrix}p_L\\ w_L\end{pmatrix}
=\begin{pmatrix}\cos\varphi & -iZ\sin\varphi\\ -\tfrac{i}{Z}\sin\varphi & \cos\varphi\end{pmatrix}
\begin{pmatrix}p_R\\ w_R\end{pmatrix}.
\]

**One bilayer, and where the gap lies**

Let \(r=Z_1/Z_2\). Both layers are a quarter wavelength thick at the same frequency \(f_0\), so at any frequency they share the phase \(\varphi=(\pi/2)f/f_0\). Multiplying the matrix of layer 1 by that of layer 2 gives

\[
M=\begin{pmatrix}\cos^2\varphi-r\sin^2\varphi & -i(Z_1+Z_2)\sin\varphi\cos\varphi\\[2pt]
-i\left(\tfrac1{Z_1}+\tfrac1{Z_2}\right)\sin\varphi\cos\varphi & \cos^2\varphi-\tfrac1r\sin^2\varphi\end{pmatrix}.
\]

In an infinite superlattice of period \(D\), a Bloch wave gains a factor \(e^{iqD}\) per period. Each layer matrix has determinant 1, so \(M\) does too. Its eigenvalues are therefore \(e^{\pm iqD}\), and half its trace is

\[
\cos qD=\cos^2\varphi-\tfrac12\left(r+\tfrac1r\right)\sin^2\varphi
=1-\frac{(r+1)^2}{2r}\sin^2\varphi .
\]

As \(\varphi\) rises from zero, the right side falls steadily from 1. The first gap opens when it reaches \(-1\), that is, when

\[
\sin^2\varphi=\frac{4r}{(r+1)^2},\qquad |\cos\varphi|=\frac{|r-1|}{r+1}.
\]

For \(r>1\) the two edges are

\[
f_\pm=f_0\left[1\pm\frac2\pi\arcsin\frac{r-1}{r+1}\right].
\]

They lie symmetrically about \(f_0\), so the quarter-wave frequency is the centre of the first gap. For \(r=1.2\) the gap is 11.6 percent of \(f_0\) wide.

**Ten bilayers at the gap centre**

At \(\varphi=\pi/2\) the cosine vanishes and the bilayer matrix becomes diagonal:

\[
M=-\begin{pmatrix}r&0\\0&1/r\end{pmatrix},\qquad
M^N=(-1)^N\begin{pmatrix}r^N&0\\0&r^{-N}\end{pmatrix}.
\]

Now put the stack between media of impedance \(Z_0\). Let the incident wave have \(p=1\), the reflected wave \(p=b\), and the transmitted wave \(p=t\). At the entry face \(p_L=1+b\) and \(Z_0w_L=1-b\). At the exit face there is one outgoing wave, so \(p_R=Z_0w_R=t\). Hence

\[
1+b=(-1)^N r^N t,\qquad 1-b=(-1)^N r^{-N}t .
\]

\(Z_0\) has cancelled in the second equation because it multiplies both sides. That is why the exercise need not give it. Adding the equations yields \(t\), and substituting back yields \(b\):

\[
t=\frac{2(-1)^N}{r^N+r^{-N}},\qquad
b=\frac{r^N-r^{-N}}{r^N+r^{-N}}=\tanh(N\ln r).
\]

The mean energy flux of a travelling wave is \(|p|^2/(2Z_0)\). Since the media are identical, the transmitted energy fraction is

\[
T=|t|^2=\frac{4}{(r^N+r^{-N})^2}=\operatorname{sech}^2(N\ln r).
\]

This also gives \(T+b^2=1\), as it must without absorption. Swapping the layers replaces \(r\) by \(1/r\) and leaves \(T\) unchanged. For your stack, \(1.2^{10}=6.1917\) and \(1.2^{-10}=0.1615\), so

\[
T=\frac{4}{(6.1917+0.1615)^2}=0.0991 .
\]

About 9.9 percent of the energy passes and 90.1 percent is reflected.

The dependence on \(N\) has two regimes. For \(N\ln r\ll1\), \(T\approx1-(N\ln r)^2\): the reflected energy grows as \(N^2\), because amplitudes add. For \(N\ln r\gg1\), \(T\approx4r^{-2N}\), and each further bilayer divides the transmission by \(r^2=1.44\). At \(r=1.2\), one, five, ten and twenty bilayers transmit 96.7, 47.9, 9.9 and 0.27 percent.

**What went wrong with 85 percent**

Take \(Z_0=Z_1\). The first layer then merges with the medium, and twenty interfaces remain. Successive interfaces reflect with opposite signs, since one goes from high to low impedance and the next from low to high. The round trip through the quarter-wave layer between them adds a phase \(\pi\), which is another sign change. All first echoes therefore return in phase.

To include repeated echoes, combine a front reflector of amplitude \(b_1\) with an in-phase echo \(b_2\) from everything behind it. A wave coming back to the front reflector from behind is reflected with amplitude \(-b_1\), so

\[
b=b_1+(1-b_1^2)\,b_2\sum_{n=0}^{\infty}(-b_1b_2)^n=\frac{b_1+b_2}{1+b_1b_2}.
\]

This is the addition law of the hyperbolic tangent. One interface has \((r-1)/(r+1)=\tanh(\tfrac12\ln r)\), so \(2N\) of them give \(\tanh(N\ln r)\), in agreement with the matrix result.

Your product does answer a different question. If the echo from behind carries a phase \(\theta\), the combined transmission is

\[
T_{12}=\frac{T_1T_2}{|1+b_1b_2e^{i\theta}|^2}.
\]

For \(|b_1b_2|<1\), \(\ln(1+b_1b_2e^{i\theta})\) is a series in \(e^{i\theta},e^{2i\theta},\dots\), and each term averages to zero over a uniform \(\theta\). The mean of \(\ln T\) is then the sum of the single-interface values. So 85 percent is the geometric-mean transmission of a stack whose layer phases are independent and fully random.

**When the surroundings do matter**

If the entry and exit media have impedances \(Z_a\) and \(Z_b\), the sum of the entry conditions is \(2=p_L+Z_aw_L\), and the flux ratio is \(|t|^2Z_a/Z_b\). Therefore

\[
T=\frac{4Z_a/Z_b}{\left[r^N+(Z_a/Z_b)\,r^{-N}\right]^2}.
\]

Entering from \(Z_1\) and leaving into \(Z_2\) raises your result to 11.8 percent. A free surface at the exit, \(Z_b\to0\), gives \(T\to0\).

Identical media are not enough away from the gap centre, where \(M\) has off-diagonal elements. Multiplying the twenty layer matrices at \(0.97f_0\) gives 12.4 percent for \(Z_0=Z_1\) but 8.2 percent for \(Z_0=3Z_1\). The second value is below the mid-gap one, so the gap centre need not be the point of least transmission.

**Numbers for a GaAs/AlAs stack**

A GaAs/AlAs superlattice embedded in GaAs comes close to this impedance ratio for longitudinal waves. For growth along [001], commonly used elastic constants and densities mostly put it somewhat lower, at about 1.16 to 1.19, for which the formula gives 19 to 12 percent. The ratio depends on the growth direction and on the table used; along [110] and [111] some tables give values above 1.2. I keep \(r=1.2\) here to illustrate the exercise. I take rough densities of 5.3 and 3.7 g/cm³ and a rough GaAs sound speed of 4.7 km/s. The AlAs speed is then fixed by requiring \(r=1.2\):

\[
v_2=\frac{5.3\times4.7}{1.2\times3.7}\approx5.6\ \text{km/s}.
\]

At \(f_0=0.20\) THz the layer thicknesses \(v/(4f_0)\) are about 5.9 nm of GaAs and 7.0 nm of AlAs, and the whole stack is about 130 nm thick. The gap runs from 0.188 to 0.212 THz. At its edges the finite stack still transmits 23 percent.

A real stack departs from the model in several ways. Each change below is made separately, at \(f_0\):

- **Impedance ratio.** With the layers kept at a quarter wave, \(r=1.18\) gives 13.6 percent and \(r=1.22\) gives 7.2 percent. A change of less than 2 percent in \(r\) matters this much because, near \(r=1.2\) and for ten bilayers, the transmission falls roughly as \(r^{-19}\).
- **Thickness.** Independent errors of \(-1\), 0 or \(+1\) monolayer (about 0.28 nm) in every layer, equally likely, give a mean of 10.4 percent with a standard deviation of 0.3 percentage points. Such errors largely cancel. An error common to all layers does not cancel, because it moves the whole gap away from \(f_0\): with every layer 3 percent too thick the transmission at \(f_0\) is 12.4 percent, and with one monolayer too many or too few in every layer it is 16 percent.
- **Mixed interfaces.** In a chain with one mass per monolayer (21 of GaAs and 25 of AlAs in each bilayer), joined by springs, averaging the composition over four monolayers raises the transmission by about 0.4 percentage points.
- **Absorption.** An assumed energy mean free path of 1 µm in the stack lowers the transmission to 9.3 percent; 10 µm gives 9.8 percent.

The 10 percent therefore belongs to the exercise's ratio of 1.2. To predict a real GaAs/AlAs stack, first put in the impedance ratio of the actual layers, which sets the depth of the dip, and their actual mean thicknesses, which set its frequency. At a fixed frequency these two outweigh the random thickness errors, the interface mixing and the absorption assumed above.

**Does it cut the heat flow by ten?**

That does not follow. In the ideal continuum stack, the 10 percent is reached at normal incidence, at the centres of narrow bands around \(f_0\) and its odd multiples. In a crystal, the atomic spacing and the rounding of layers to whole monolayers shift the higher bands away from those multiples. Averaged with equal weight over all frequencies from 0 to \(2f_0\), still at normal incidence, the same ideal stack in GaAs transmits 91 percent. This is not the heat-flow ratio either, because heat is also carried by oblique and transverse phonons, which the average leaves out. Moreover, a 0.20 THz phonon has an energy of 0.83 meV, while \(k_BT\) at 300 K is 25.9 meV, so phonons far above this gap are thermally excited as well. The stack is a mirror for selected frequency bands, and its mid-gap transmission does not measure its thermal resistance.

Numerical values quoted here were computed with a short program.
